\section*{Type conversion in Ge:Cu,Sb with the copper level at midgap}

``Type'' means the sign of $p-n$: the crystal is p-type for $p>n$ and n-type for $n>p$. Conversion takes place at the temperature $T_c$ where $n=p$. Energies are measured from the top of the valence band.

\subsection*{Problem}

A model germanium crystal contains $N_{\mathrm{Cu}}=10^{15}\ \mathrm{cm^{-3}}$ copper centres and $N_{\mathrm{Sb}}=1.4 \times 10^{15}\ \mathrm{cm^{-3}}$ antimony donors. The premises are:

\begin{itemize}
\item All Sb donors are ionised. Each Cu centre has charge $-1$ or $-2$; its other charge states are left out.
\item The level between these two charge states lies at an assumed $E_2=0.33$ eV, at a fixed distance from the valence band.
\item A centre of charge $-1$ binds two holes, and one of charge $-2$ binds one. The holes occupy different members of a set of four states, and all arrangements within one charge state have equal energy (assumed).
\item The gap is $E_0=0.66$ eV at $T_0=300$ K (compiled value, Wing 2021). It varies as $E_g(T)=E_0-s(T-T_0)$ with an assumed $s=0.4$ meV/K.
\item The effective densities of states at $T_0$ are assumed to be $N_c=10^{19}\ \mathrm{cm^{-3}}$ and $N_v=6 \times 10^{18}\ \mathrm{cm^{-3}}$. Both scale as $T^{3/2}$, and Boltzmann statistics hold for the bands.
\end{itemize}

(a) Is there a conversion if the gap is frozen at $E_0$? (b) Find $T_c$ with the varying gap. (c) Find the type on each side of $T_c$.

\subsection*{Solution}

\textbf{Occupation of the level.} Two holes can be placed in four states in 6 ways, one hole in 4 ways. The degeneracy ratio is therefore $g=6/4=3/2$, and the density of centres with charge $-2$ is
\begin{equation}
N_2=\frac{N_{\mathrm{Cu}}}{1+g\,e^{(E_2-E_F)/kT}} .
\label{eq:occ}
\end{equation}

\textbf{Neutrality.} Every Cu centre carries at least one negative charge, and $N_2$ of them carry a second:
\begin{equation}
p+N_{\mathrm{Sb}}=n+N_{\mathrm{Cu}}+N_2 .
\label{eq:neutral}
\end{equation}
Setting $n=p$ gives $N_2=N_{\mathrm{Sb}}-N_{\mathrm{Cu}}$, so the level must be filled to the fraction
\begin{equation}
x=\frac{N_{\mathrm{Sb}}-N_{\mathrm{Cu}}}{N_{\mathrm{Cu}}}=0.400 .
\end{equation}

\textbf{Fermi level.} With $n=N_c e^{-(E_g-E_F)/kT}$ and $p=N_v e^{-E_F/kT}$, the condition $n=p$ puts $E_F$ at
\begin{equation}
E_i=\frac{E_g}{2}+\frac{kT}{2}\ln\frac{N_v}{N_c} .
\end{equation}
Inserting $E_F=E_i$ and $N_2=xN_{\mathrm{Cu}}$ in \eqref{eq:occ} yields
\begin{equation}
\frac{E_2-E_g(T_c)/2}{kT_c}=\ln r,\qquad
r=\frac{1}{g}\left(\frac1x-1\right)\sqrt{\frac{N_v}{N_c}} .
\label{eq:cond}
\end{equation}
The ratio $N_v/N_c$ does not depend on temperature. Here $r=0.775$ and $\ln r=-0.255$.

\textbf{(a) Frozen gap.} For a constant gap, \eqref{eq:cond} reads $kT_c=(E_2-E_0/2)/\ln r$, which is positive if numerator and logarithm have the same sign. Here $E_2=E_0/2$, so the numerator is zero while $\ln r$ is not. There is no conversion at any finite temperature $T>0$.

\textbf{(b) Varying gap.} Since $E_2=E_0/2$, the distance of the level from midgap is
\begin{equation}
E_2-\frac{E_g(T)}{2}=\frac{s}{2}(T-T_0) .
\end{equation}
Equation \eqref{eq:cond} becomes $(s/2k)(1-T_0/T_c)=\ln r$, hence
\begin{equation}
T_c=\frac{T_0}{1-(2k/s)\ln r} .
\label{eq:tc}
\end{equation}
A positive $T_c$ requires $\ln r<s/2k$. With $s/2k=2.32$ this is met, and
\begin{equation}
T_c=\frac{300\ \mathrm{K}}{1-(-0.255)/2.32}=270\ \mathrm{K} .
\end{equation}
At $T_c$ the gap is 0.672 eV and $n=p=3.60 \times 10^{12}\ \mathrm{cm^{-3}}$. This is less than $10^{-5}$ of either $N_c$ or $N_v$, consistent with Boltzmann statistics.

\textbf{(c) Direction.} Consider the total charge density divided by the elementary charge,
\begin{equation}
Q(E_F)=p-n+N_{\mathrm{Sb}}-N_{\mathrm{Cu}}-N_2 .
\end{equation}
It falls as $E_F$ rises. If $Q(E_i)>0$, the neutral point lies above $E_i$ and the crystal is n-type; if $Q(E_i)<0$, it is p-type. At $E_F=E_i$ the level holds
\begin{equation}
N_2(E_i)=\frac{N_{\mathrm{Cu}}}{1+g\sqrt{N_c/N_v}\;e^{(s/2k)(1-T_0/T)}} ,
\end{equation}
which decreases with temperature. Thus $Q(E_i)$ increases through zero at $T_c$: the crystal is p-type below $T_c$ and n-type above.

Solving \eqref{eq:neutral} numerically for $E_F$ gives:

\begin{tabular}{llll}
$T$ (K) & $n$ ($\mathrm{cm^{-3}}$) & $p$ ($\mathrm{cm^{-3}}$) & type\\
\hline
$240$ & $2.64 \times 10^{11}$ & $5.04 \times 10^{11}$ & p\\
$270$ & $3.60 \times 10^{12}$ & $3.60 \times 10^{12}$ & $n=p$\\
$300$ & $2.75 \times 10^{13}$ & $1.79 \times 10^{13}$ & n\\
\end{tabular}

\textbf{Answer.} The frozen gap gives no conversion. With the assumed gap slope, the model crystal changes from p-type to n-type on heating through $T_c=270$ K.